Dear colleague,

When copper foil etches in stirred ferric chloride, each ferric ion that is consumed must cross a film of liquid and then react at the metal. These two steps act as resistances in series, and the slope of your Arrhenius plot is a weighted mean of their two activation energies. I derive both statements twice, first from a concentration profile and then from the fates of single ions.

## The result and its conventions

For one flat face of the foil, the result is

$$R=\frac{m}{n\rho}\,\frac{C_b}{\dfrac1k+\dfrac1h},\qquad h=\frac{D}{\delta},$$

$$E=\frac{hE_k+kE_h}{k+h}.$$

The symbols mean the following.

- $R$ is the speed at which the face recedes. A foil open to the etchant on both faces thins at $2R$.
- $m$ is the mass of one formula unit of the solid, here one copper atom, and $\rho$ is the density of the solid.
- $n$ is the number of etchant particles consumed per formula unit. I take the overall reaction to be $\mathrm{Cu+2Fe^{3+}\to Cu^{2+}+2Fe^{2+}}$, so $n=2$.
- $C_b$ is the number of ferric ions per volume in the stirred bulk. With a molar mass $M=N_Am$ and a molar concentration $C_b/N_A$, the formula for $R$ keeps its form, because the two factors of $N_A$ cancel.
- $k$ is the rate constant of the surface step, a speed. It is defined by the ferric ions consumed: their flux into the reaction is $kC_s$, where $C_s$ is the concentration at the metal. A constant defined by copper atoms removed would be smaller by the factor $n$.
- $D$ is the diffusion coefficient of the ferric ion, $\delta$ the thickness of the liquid film, and $h$ the mass-transfer coefficient, also a speed.

With $\beta=1/(k_BT)$, the activation energy of any positive quantity $x$ is its local logarithmic slope,

$$E_x=-\frac{d\ln x}{d\beta}=k_BT^2\,\frac{d\ln x}{dT}.$$

Thus $E_k$ belongs to $k$, $E_h$ to $h$, and the apparent value $E$ to $R$. The bulk concentration and $m/\rho$ are held fixed as the temperature changes.

## First derivation: the concentration profile

Let $z$ be the distance from the metal into the liquid. The film fills $0<z<\delta$, and stirring holds the concentration at $C_b$ for $z\ge\delta$. Inside the film, ferric ions move by diffusion alone and are neither made nor consumed. The profile is taken as steady, and the motion of the metal surface is left out of the transport equation.

**The flux.** Conservation of ions in the steady state gives

$$\frac{d}{dz}\left(D\frac{dC}{dz}\right)=0.$$

With $D$ uniform, the profile is a straight line between its end values:

$$C(z)=C_s+(C_b-C_s)\frac{z}{\delta}.$$

Count the flux $J$ as positive when it runs toward the metal, that is, toward smaller $z$. Fick's law then reads $J=D\,dC/dz$, so

$$J=\frac{D}{\delta}(C_b-C_s)=h(C_b-C_s).$$

In the steady state the net flux to the metal equals the rate of consumption there, which is of first order in the local concentration:

$$J=kC_s.$$

Write the two laws as concentration drops:

$$C_b-C_s=\frac{J}{h},\qquad C_s-0=\frac{J}{k}.$$

Adding them removes the unknown $C_s$:

$$C_b=J\left(\frac1h+\frac1k\right),\qquad J=\frac{C_b}{1/k+1/h}.$$

The same flux passes through both steps and the drops add, as currents and voltages do for two resistors in series. The resistances are $1/h$ for the film and $1/k$ for the reaction. Putting $J$ back into $J=kC_s$ gives the surface concentration,

$$\frac{C_s}{C_b}=\frac{h}{k+h}.$$

**From flux to etch rate.** A flux $J$ of ferric ions removes $J/n$ formula units per area and time. Each occupied a volume $m/\rho$ in the solid. The face therefore recedes at

$$R=\frac{m}{\rho}\,\frac{J}{n}=\frac{m}{n\rho}\,\frac{C_b}{1/k+1/h}.$$

**The activation energy.** Define the combined coefficient $K$ by

$$\frac1K=\frac1k+\frac1h.$$

Since $R$ is $K$ times a factor held fixed, $R$ and $K$ share the activation energy $E$. For any positive $x$, the definition of $E_x$ gives

$$\frac{d}{d\beta}\frac1x=-\frac1x\,\frac{d\ln x}{d\beta}=\frac{E_x}{x}.$$

Differentiating the sum of resistances term by term, we get

$$\frac{E}{K}=\frac{E_k}{k}+\frac{E_h}{h}.$$

Multiplication by $K=kh/(k+h)$ yields

$$E=\frac{h}{k+h}E_k+\frac{k}{k+h}E_h=\frac{hE_k+kE_h}{k+h}.$$

Each activation energy is weighted by the share of its step in the total resistance. The weight of $E_k$ is $K/k=h/(k+h)$, which is large when the reaction is slow. This explains why $h$ multiplies $E_k$ and $k$ multiplies $E_h$.

## Second derivation: the fate of single ions

Now drop the profile and follow one ferric ion at a time. Divide the film into planes $j=0,1,\dots,N$ with spacing $a$, so that $\delta=Na$ and $N\ge2$. Plane 0 touches the metal and plane $N$ belongs to the stirred bulk.

An ion on an inner plane hops to each of the two neighbouring planes at rate $\Gamma$. On plane 0 it either reacts, at rate $\kappa$, or hops to plane 1, at rate $\Gamma$. An ion that returns to plane $N$ is lost in the bulk, and a later entry counts as a new ion. The ions move independently of one another.

The hopping rates translate into the earlier quantities as follows. An ion on an inner plane makes $2\Gamma$ hops per unit time, each of length $a$ and random sign, so its mean square displacement grows as $2\Gamma a^2t$. Comparison with $2Dt$ gives $D=\Gamma a^2$. A plane with concentration $C$ holds $aC$ ions per area, so the reaction flux from plane 0 is $\kappa aC_0$, which gives $k=\kappa a$.

**Entry.** Plane $N$ holds $aC_b$ ions per area. They enter the film, by a hop to plane $N-1$, at the rate $\Gamma aC_b$ per area.

**Reaching the metal.** Let $u_j$ be the probability that an ion starting on plane $j$ reaches plane 0 before plane $N$. Hops to either side are equally likely, so the mean position does not change. The walk is bounded and ends at one of the two planes with probability one, and the optional stopping theorem therefore equates the starting position with the mean final position:

$$j=0\cdot u_j+N(1-u_j),\qquad u_j=1-\frac jN.$$

A newly entered ion starts on plane $N-1$ and reaches the metal with probability $1/N$. An ion that hops from plane 0 to plane 1 comes back to the metal, before it is lost, with probability $1-1/N$.

**Reacting at the metal.** On each visit to plane 0 the ion reacts with probability

$$q=\frac{\kappa}{\kappa+\Gamma},$$

and otherwise it hops away. To react on visit number $i+1$, it must have hopped away and come back $i$ times. The probability $P$ that an ion which has reached the metal reacts before it is lost is a geometric series:

$$P=q\sum_{i=0}^{\infty}\left[(1-q)\left(1-\frac1N\right)\right]^i=\frac{q}{q+(1-q)/N}.$$

Inserting $q$ and multiplying numerator and denominator by $\kappa+\Gamma$ gives

$$P=\frac{\kappa}{\kappa+\Gamma/N}.$$

Multiply numerator and denominator by $a$. Since $\Gamma a/N=\Gamma a^2/(Na)=D/\delta=h$, this becomes

$$P=\frac{k}{k+h}.$$

**The flux.** Each ion that enters the film ends in one of two ways: it reacts or returns to the bulk. In the steady state the mean reaction flux is the entry rate times the probability of reacting:

$$J=\Gamma aC_b\cdot\frac1N\cdot P=hC_b\,\frac{k}{k+h}=\frac{C_b}{1/k+1/h}.$$

The spacing $a$ has dropped out, so the formula holds for every $N\ge2$ and needs no continuum limit. Each reacted ion removes a solid volume $m/(n\rho)$, which gives $R=mJ/(n\rho)$ as stated.

**The activation energy.** The number $hC_b$ is the rate per area at which fresh ions reach the metal for the first time, and $P$ is the fraction of them that react. Hence

$$\ln J=\ln C_b+\ln h+\ln P.$$

The first term is fixed, and the second contributes $E_h$. For the third, use the odds of reacting against escaping,

$$\frac{P}{1-P}=\frac kh,$$

whose activation energy is $E_k-E_h$. A change in the logarithm of the odds is related to a change in $P$ by

$$d\ln\frac{P}{1-P}=\frac{dP}{P(1-P)}=\frac{d\ln P}{1-P}.$$

Therefore $-d\ln P/d\beta=(1-P)(E_k-E_h)$, and the sum is

$$E=E_h+(1-P)(E_k-E_h)=(1-P)E_k+PE_h.$$

With $P=k/(k+h)$ this is the formula found before. The weight of $E_k$ now has a second meaning: it is the fraction of ions that touch the metal and still escape to the bulk. If nearly all escape, a faster reaction raises the yield almost in proportion, and $E$ is close to $E_k$. If nearly all react, the yield has no room to grow, and $E$ is close to $E_h$.

## What each route assumes

Both routes share these premises:

1. The surface step is irreversible and of first order in the ferric ion, with no limit set by products or by other species.
2. The face is flat, the state is steady, and the bulk stays at $C_b$.
3. Ions cross the film without drift in an electric field or a flow.
4. Neither $C_b$ nor $m/\rho$ changes with temperature.

**The profile route** needs a transfer law that is linear in the concentration difference, $J=h(C_b-C_s)$. The uniform film is one way to obtain it. If $D$ depends on $z$, integrating $dC/dz=J/D$ across the film gives the same law with $1/h=\int_0^\delta dz/D$. The film thickness may also depend on temperature, provided $E_h$ is the activation energy of $h$ and not that of $D$. For instance, if $\delta\propto D^p$ with a constant prefactor, then $h\propto D^{1-p}$ and $E_h=(1-p)E_D$.

**The single-ion route** needs independent ions, unbiased hops and one hop rate throughout the film. As written, $N$ and $a$ are fixed, so $\delta$ is fixed and $E_h=E_D$, the activation energy of the hop rate. It uses neither a differential equation for the concentration nor a matching of fluxes at the surface.

The part of the fourth premise that concerns $m/\rho$ can be checked for copper. Let the foil expand freely and measure its thickness at bath temperature. Its volume per atom then grows at the relative rate $3\alpha$, where $\alpha$ is the linear expansion coefficient, and this adds $3\alpha k_BT^2$ to $E$. With the compiled value $\alpha=$ 16.5 ppm/K at 293 K (Kaye and Laby Online, NPL), the addition is 0.366 meV.

## Where the slope changes

Suppose that $k$ and $h$ each follow an Arrhenius law with constant $E_k>E_h$. Their ratio is then

$$\frac kh=e^{-(E_k-E_h)(\beta-\beta_\times)},$$

where $\beta_\times$ marks the temperature $T_\times$ at which $k=h$. As the temperature falls, $k/h\to0$ and $E\to E_k$. As it rises, $k/h$ grows toward $e^{(E_k-E_h)\beta_\times}$; if this limit is much larger than 1, $E$ comes close to $E_h$. At $T_\times$ the apparent value is the mean, $(E_k+E_h)/2$. Differentiating $E$ gives

$$\frac{dE}{d\beta}=(E_k-E_h)^2\,\frac{kh}{(k+h)^2}.$$

This is positive and has its maximum at $k=h$. On the $\beta$ axis the crossing is centred on $\beta_\times$. If $(E_k-E_h)\beta_\times>\ln9$, the weight of $E_k$ falls from 9/10 to 1/10 while $k/h$ rises from 1/9 to 9, which takes up an interval $2\ln9/(E_k-E_h)$ in $\beta$.

Here is a model foil. The copper atom has a mass of 63.546 amu and the bath holds 10²¹ ferric ions per cm³. I assume a density of 9 g/cm³, a film of 0.002 cm that does not change with temperature, and activation energies $E_k=$ 0.50 eV and $E_h=$ 0.15 eV. At 300 K I assume $k=$ 10⁻³ cm/s and $D=$ 5 × 10⁻⁶ cm²/s, so $h=$ 0.00250 cm/s. The rates and energies below belong to this model, not to a measured foil.

Writing $k_r$ and $h_r$ for the values at $T_r=$ 300 K, the crossing follows from

$$\frac1{T_\times}=\frac1{T_r}-\frac{k_B\ln(h_r/k_r)}{E_k-E_h},$$

which gives $T_\times=$ 322 K.

| $T$ (K) | $k$ (cm/s) | $h$ (cm/s) | $P$ | $R$ (nm/s) | $E$ (eV) |
|---|---|---|---|---|---|
| 280 | 2.51 × 10⁻⁴ | 0.00165 | 0.132 | 12.8 | 0.454 |
| 300 | 10⁻³ | 0.00250 | 0.286 | 41.9 | 0.400 |
| 322 | 0.00370 | 0.00370 | 0.500 | 109 | 0.325 |
| 360 | 0.0251 | 0.00658 | 0.793 | 305 | 0.223 |

The weight of $E_k$ passes 9/10 at 274 K and 1/10 at 390 K, so the whole table lies inside the crossing. A straight line through the first and last rates has the slope 0.345 eV. This is the average of $E$ over the interval in $\beta$, and it is neither $E_k$ nor $E_h$.

## A stirring test for your bench

The probability $P$ can be read from the etch rate. At fixed temperature, the rate law gives

$$\frac{\partial\ln R}{\partial\ln h}=\frac{k}{k+h}=P.$$

Suppose you can change the stirring so that $h$ doubles while $k$ and $C_b$ stay fixed. The rate then rises by the factor

$$Q=\frac{1/k+1/h}{1/k+1/(2h)}=\frac{2(k+h)}{k+2h},$$

which lies between 1 and 2. Solving for $k/h$ gives $k/h=2(Q-1)/(2-Q)$, and hence

$$P=2\left(1-\frac1Q\right).$$

Here $P$ refers to the stirring before the change. In the model foil $Q$ is 1.07 at 280 K and 1.66 at 360 K.

With $P$ from this test, $E$ from the local Arrhenius slope at the original stirring, and a value for $E_h$, the surface step follows from

$$E_k=\frac{E-PE_h}{1-P}.$$

The denominator shows where to measure. An error $\Delta E$ in the slope becomes an error $\Delta E/(1-P)$ in $E_k$, so for a given $\Delta E$ the better temperature is the one with the smaller $P$. In the model that is the cold end of the table, where an error in the slope is multiplied by 1.15; at the hot end the factor is 4.82.

Yours,

Henrik